\section*{Kirk-Effect Onset in a Velocity-Saturated Bipolar Collector}

\section{The charge carried by the current}

Q: The collector of an npn transistor is a reverse-biased layer that sweeps electrons out of the base. Why should it care how many electrons pass through?

A: Because the electrons are charged, and their speed has a ceiling. Take a uniform n-type collector of width $W$ and donor density $N_D$, with the base at $x=0$ and a heavily doped subcollector at $x=W$. Electrons move towards $+x$. Let $J>0$ be the magnitude of the current density, $q>0$ the elementary charge and $n$ the electron density. If all electrons drift at the saturated velocity $v_s$, then
\begin{equation}
J=qnv_s,\qquad n=\frac{J}{qv_s}.
\label{eq:n}
\end{equation}
In steady one-dimensional flow without generation or recombination, $J$ does not depend on $x$, so neither does $n$. A larger current cannot be carried by faster electrons. It needs more of them, and their negative charge adds to that of the ionized donors.

Q: Which way does this bend the field? I lose track of the signs here.

A: The subcollector is positive with respect to the base, so the electric field points towards $-x$. Write $E_x=-F$, with $F>0$ its magnitude. As long as the collector holds no holes, its charge density is $q(N_D-n)$, and Gauss's law with permittivity $\varepsilon$ reads
\begin{equation}
\frac{dE_x}{dx}=\frac{q(N_D-n)}{\varepsilon}.
\end{equation}
Replacing $E_x$ by $-F$ changes the sign, and Eq.~(\ref{eq:n}) removes $n$:
\begin{equation}
\frac{dF}{dx}=\frac{q(n-N_D)}{\varepsilon}
=\frac{J/v_s-qN_D}{\varepsilon}\equiv s .
\label{eq:slope}
\end{equation}
At small current $s<0$ and the field is strongest at the base. The slope vanishes when the electrons just compensate the donors, at
\begin{equation}
J_0=qv_sN_D,
\end{equation}
and for $J>J_0$ the field is strongest at the subcollector. With this definition,
\begin{equation}
s=\frac{J-J_0}{\varepsilon v_s}.
\label{eq:sJ}
\end{equation}

\section{Why compensation is not yet the onset}

Q: Then $J_0$ is the Kirk current. The donors are compensated, the slope has reversed, and the junction has lost its field.

A: The last statement does not follow. A zero slope means a uniform field, not a zero field. The voltage tells us how large that field is. Hold the collector--base reverse bias $V_{CB}$ fixed. With negligible resistive drops in the base and subcollector, the electrostatic potential changes by $V=V_{CB}+V_{bi}$ across the junction and collector, where $V_{bi}$ is the built-in potential. Neglect also the small part of $V$ that falls inside the base. Since $s$ is constant, $F(x)=F(0)+sx$, and
\begin{equation}
V=\int_0^W F\,dx=F(0)W+\frac{sW^2}{2}.
\end{equation}
Hence
\begin{align}
F(0)&=\frac{V}{W}-\frac{sW}{2},\label{eq:F0}\\
F(x)&=\frac{V}{W}+s\left(x-\frac W2\right).\label{eq:profile}
\end{align}
The profile pivots about the middle of the layer, where the field stays at $V/W$. At $J=J_0$ the field is $V/W$ everywhere, including at the base.

Q: You have assumed that the whole layer is depleted. What if the voltage is too small for that?

A: At $J=0$ the slope is $-qN_D/\varepsilon$. The condition $F(W)\ge0$ in Eq.~(\ref{eq:profile}) then requires
\begin{equation}
V\ge V_d\equiv\frac{qN_DW^2}{2\varepsilon}.
\label{eq:Vd}
\end{equation}
Below $V_d$, part of the collector is neutral at zero current and Eq.~(\ref{eq:profile}) does not apply there. This does not spoil the search for an onset above $J_0$. There $s>0$, so a field that is not negative at the base is positive in the rest of the layer.

Q: So what condition does mark the onset?

A: The loss of the field that keeps the holes in the base. With the field $E_x=-F$, the hole current density is
\begin{equation}
J_p=-q\mu_p pF-qD_p\frac{dp}{dx},
\end{equation}
where $p$ is the hole density and $\mu_p$ and $D_p$ are the hole mobility and diffusion constant. In the collector $J_p$ is small compared with each of the two terms, so they must cancel. With $D_p/\mu_p=k_BT/q\equiv V_T$,
\begin{equation}
\frac{dp}{dx}=-\frac{F}{V_T}\,p .
\end{equation}
A field $F(0)$ therefore makes the holes decay over a distance of about $V_T/F(0)$. As $F(0)$ goes to zero, this confinement is lost. Setting $F(0)=0$ in Eq.~(\ref{eq:F0}) gives $s=2V/W^2$. Equation~(\ref{eq:sJ}) turns this into
\begin{equation}
\frac{J_K-J_0}{\varepsilon v_s}=\frac{2V}{W^2},
\end{equation}
and therefore
\begin{equation}
J_K=qv_s\left[N_D+\frac{2\varepsilon(V_{CB}+V_{bi})}{qW^2}\right]
=J_0\left(1+\frac{V}{V_d}\right).
\label{eq:JK}
\end{equation}
The second form follows from Eq.~(\ref{eq:Vd}), since $2\varepsilon V/(qW^2)=N_DV/V_d$. This is the Kirk current density in the model of constant velocity. Slope reversal is a necessary stage on the way to it, but comes earlier whenever $V>0$.

Q: Does the donor density matter at all, then?

A: It adds $J_0$. For $N_D=0$ what remains is
\begin{equation}
J_K=\frac{2\varepsilon v_sV}{W^2},
\end{equation}
the space-charge limit for carriers of constant speed. Donors raise the limit because they neutralize part of the electron charge. In either case, $J_K$ is the largest current that electrons alone can carry at this $V$ without a reversed field at the base.

\section{Numbers for a nitride collector}

Q: Give me a case in which the two currents differ enough to matter.

A: Take $W=500$ nm, $N_D=2\times10^{16}$ cm$^{-3}$, $v_s=1.5\times10^7$ cm/s, relative permittivity 9, $V_{CB}=17$ V and $V_{bi}=3$ V, so $V=20$ V. The full-depletion voltage is $V_d=5.03$ V, well below $V$. Slope reversal occurs at
\begin{equation}
J_0=(1.602\times10^{-19}\,\mathrm{C})(1.5\times10^7\,\mathrm{cm/s})
(2\times10^{16}\,\mathrm{cm^{-3}})=48.1\ \mathrm{kA/cm^2}.
\end{equation}
The voltage term is $J_0V/V_d=48.07\times20/5.03=191$ kA/cm$^2$, so
\begin{equation}
J_K=48+191=239\ \mathrm{kA/cm^2}=2.39\ \mathrm{mA/\mu m^2}.
\end{equation}
This is five times $J_0$. The electron density at $J_K$ is $1.0\times10^{17}$ cm$^{-3}$, also five times the donor density.

The fields show the pivot. At $J=0$ they are 0.501 MV/cm at the base and 0.299 MV/cm at the subcollector. At $J_0$ both are 0.400 MV/cm, and at $J_K$ they are zero and 0.800 MV/cm.

Q: That profile was derived by leaving out holes and the base. Does it survive when they are put back?

A: It was tested against a numerical solution of Poisson's equation with a base of $5\times10^{18}$ cm$^{-3}$ acceptors and holes obeying the zero-current relation above. The electron density was held at $J/(qv_s)$. For $J=0$, $J_0/2$, $J_0$, $2J_0$ and $0.8J_K$, the field over the central 80\% of the collector differed from Eq.~(\ref{eq:profile}) by at most 0.74\% of $V/W$. The slope had the predicted sign on both sides of $J_0$.

The calculation also settles the question about $J_0$. At $0.8J_K$, about four times $J_0$, the holes neutralize half of the net negative charge only 8.5 nm from the junction. They are still confined.

\section{Beyond the onset}

Q: What if I force more current through? Your formula then gives $F(0)<0$.

A: A negative $F(0)$ is an electric field pointing into the collector, which would drive holes in from the base. Their positive charge removes that reversed field. The result is a nearly neutral layer, $0<x<x_i$, in which $p\simeq n-N_D$. The base has in effect grown by $x_i$: this is base push-out.

Neglect the small voltage across the neutral layer and keep the velocity saturated beyond it. Then $F=s(x-x_i)$ for $x>x_i$, and the remaining layer must carry the whole voltage:
\begin{equation}
V=\int_{x_i}^{W}s(x-x_i)\,dx=\frac{s(W-x_i)^2}{2}
=\frac{J-J_0}{2\varepsilon v_s}(W-x_i)^2 .
\end{equation}
The onset condition gives the same voltage as $V=(J_K-J_0)W^2/(2\varepsilon v_s)$. Equating the two expressions and taking the positive root,
\begin{equation}
x_i=W\left[1-\sqrt{\frac{J_K-J_0}{J-J_0}}\right],\qquad J\ge J_K .
\label{eq:xi}
\end{equation}

Q: Does the layer appear suddenly?

A: No. Put $y=(J-J_K)/(J_K-J_0)$, so that the square root is $(1+y)^{-1/2}\simeq1-y/2$ for small $y$. Then
\begin{equation}
x_i\simeq\frac W2\,\frac{J-J_K}{J_K-J_0},
\end{equation}
which starts from zero and grows linearly. At high current $x_i$ approaches $W$, while the depleted remainder shrinks as $(J-J_0)^{-1/2}$.

In the example, $J=1.5J_K=359$ kA/cm$^2$ gives
\begin{equation}
x_i=500\left[1-\sqrt{\frac{191.25}{310.9}}\right]\ \mathrm{nm}=108\ \mathrm{nm}.
\end{equation}
The Poisson solution puts the point where holes neutralize half of the net charge at 110.5 nm. At $1.25J_K$ the formula gives 63.6 nm and the solution 66.5 nm. These positions are read from a mesh of 0.5 nm; interpolated between mesh points they are 110.6 and 67.0 nm. Both differences are about 3 nm, less than the Debye length of 11.4 nm at $J_K$, which sets the scale over which such an edge is smeared.

Q: Your solution kept $n=J/(qv_s)$ even inside the neutral layer, where there is hardly any field. That cannot be right.

A: It is not the true density there. The mean electron velocity in the neutral layer is below $v_s$, so $n$ is larger than $J/(qv_s)$. More holes then enter to match it. The layer stays neutral, and its width is still fixed by the voltage that the depleted remainder must carry. The comparison therefore tests the position of the edge, not the stored charge, and only for electrons that move at $v_s$ throughout the depleted remainder. Another velocity law there can move the edge by tens of nanometres.

The stored charge is what harms the device. The time to cross the neutral layer is
\begin{equation}
t_i=\int_0^{x_i}\frac{dx}{v}=\frac qJ\int_0^{x_i}n\,dx>\frac{x_i}{v_s},
\end{equation}
where $v=J/(qn)$ is the mean velocity. The same layer holds a hole charge that the base must supply whenever the transistor is switched on, and that must be removed when it is switched off.

\section{What a designer can change}

Q: How would I push the onset to a higher current?

A: Equation~(\ref{eq:JK}) offers three handles besides $v_s$. At fixed $N_D$ and $W$, $J_K$ rises linearly with $V$. At fixed $N_D$ and $V$, halving $W$ multiplies the voltage term by four. At fixed $V$ and $W$, more donors raise $J_0$.

The first two raise the onset field $F(W)=2V/W$. The third leaves it unchanged but raises the field at the base at low current, which by Eq.~(\ref{eq:profile}) is $(V+V_d)/W$ at $J=0$.

Q: Is there a best doping?

A: There is one if $V$ and $W$ are fixed and the field may not exceed $2V/W$ at any current from zero to $J_K$. While the layer is fully depleted, $F(0)$ falls with $J$ and $F(W)$ rises, so it is enough to look at the two ends of the range. At $J_K$ the largest field is $2V/W$ for any doping. At $J=0$ it is $(V+V_d)/W$, which stays within the limit if $V_d\le V$.

If $V_d>V$, the depletion width $w$ at $J=0$ obeys $V=qN_Dw^2/(2\varepsilon)$, and the field at the base is
\begin{equation}
F(0)=\frac{qN_Dw}{\varepsilon}=\sqrt{\frac{2qN_DV}{\varepsilon}}
=\frac{2\sqrt{VV_d}}{W}>\frac{2V}{W},
\end{equation}
which breaks the limit. The largest allowed doping thus has $V_d=V$, and Eq.~(\ref{eq:JK}) gives
\begin{equation}
J_K=2J_0=\frac{4\varepsilon v_sV}{W^2}.
\end{equation}
For the example's $V$ and $W$ this is $2\times191=382$ kA/cm$^2$, at $N_D=2\times10^{16}\times20/5.03=8.0\times10^{16}$ cm$^{-3}$. The rule belongs to the constant-velocity model and to this particular field limit.

\section{Where constant velocity fails}

Q: There is a contradiction at the heart of this. You put $F(0)=0$ and still let the electrons move at $v_s$ there.

A: Yes, and the error has to be computed. Consider first a velocity that saturates gradually, with low-field mobility $\mu$:
\begin{equation}
v=\frac{\mu F}{1+\mu F/v_s},\qquad
\frac1v=\frac1{v_s}+\frac1{\mu F}.
\end{equation}
With drift alone, $n=J/(qv)$ and Gauss's law becomes
\begin{equation}
\frac{dF}{dx}=\frac{J-J_0}{\varepsilon v_s}+\frac{J}{\varepsilon\mu F}.
\label{eq:mob}
\end{equation}
The last term is positive. For given $J$ and $F(0)=0$ the field rises faster and the layer needs more voltage. At fixed voltage the onset therefore comes at a lower current.

For $\mu=500$ cm$^2$/Vs, the scale $v_s/\mu$ is 0.030 MV/cm, thirteen times smaller than $V/W$. Even so, the onset moves from 239 to 196 kA/cm$^2$, a change of $-18\%$ relative to $J_K$. When the mobility was raised by a factor of $10^4$, the computed onset agreed with Eq.~(\ref{eq:JK}) to within 0.1\%, both for this collector and for one with $V=40$ V and $W=800$ nm.

Q: And if the field is low throughout?

A: Then $v\simeq\mu F$, and Eq.~(\ref{eq:JK}) fails altogether. If the donor charge is also negligible, only the last term of Eq.~(\ref{eq:mob}) is left:
\begin{equation}
F\frac{dF}{dx}=\frac{J}{\varepsilon\mu}
\quad\Rightarrow\quad F=\sqrt{\frac{2Jx}{\varepsilon\mu}} .
\end{equation}
Integrating from 0 to $W$ gives $V=\frac23\sqrt{2J/(\varepsilon\mu)}\,W^{3/2}$. Squaring and solving for $J$,
\begin{equation}
J=\frac{9\varepsilon\mu V^2}{8W^3},
\end{equation}
the Mott--Gurney law. The limit now grows as $V^2$ instead of $V$. The saturated result needs $V/W\gg v_s/\mu$. When this fails in a doped collector, the onset can even lie below $J_0=qv_sN_D$, because electrons slower than $v_s$ compensate the donors at a smaller current.

Q: In gallium nitride the velocity passes through a peak before it settles. Surely that works the other way.

A: It can. As a rough model take, with $r=F/(0.150\ \mathrm{MV/cm})$,
\begin{equation}
v=\frac{\mu F+v_sr^4}{1+1.6\,r+r^4}.
\end{equation}
Its peak is $2.5\times10^7$ cm/s, near 0.14 MV/cm. Electrons are slower than $v_s$ close to the base but faster over a range of higher fields, where fewer of them carry the same current. In the computed onset the second effect wins: 301 kA/cm$^2$, or 26\% above $J_K$. The two velocity laws thus shift the answer in opposite directions by comparable amounts. They are two examples, not bounds, and both leave out electron diffusion, which changes these onsets by a few per cent.

\section{The real device}

Q: Which device do these numbers describe, and would it survive?

A: They lie in the regime of an AlGaN/GaN npn heterojunction transistor whose base and collector are both GaN, so that no polarization sheet charge arises at their junction. All material values are rough. The hole density used in the Poisson test is higher than is typical of p-type GaN, where most acceptors in neutral material are not ionized at room temperature. That density does not enter $J_K$. The assumptions that matter most are constant velocity, with the shifts just given, and constant temperature.

The power density at onset is $J_KV=4.79$ MW/cm$^2$. For a long stripe of width $b=1$ $\mu$m, the power per unit length is $P'=J_KVb=479$ W/cm. Let the heat spread through half-cylinders of radius $r$ into material of thermal conductivity $\kappa=2$ W/(cm K), so that $P'=-\pi r\kappa\,dT/dr$. Integrating from $r=b/2$ to a heat sink at 100 $\mu$m,
\begin{equation}
\Delta T_0=\frac{P'}{\pi\kappa}\ln\frac{100}{0.5}
=\frac{479}{2\pi}\times5.30\ \mathrm{K}=404\ \mathrm K .
\end{equation}
If $v_s$ falls by a rough $\beta=0.05\%$ per kelvin, then $J=J_K(1-\beta\Delta T)$ with $\Delta T=\Delta T_0J/J_K$. Solving for $J$,
\begin{equation}
J=\frac{J_K}{1+\beta\Delta T_0}=\frac{239}{1.202}=199\ \mathrm{kA/cm^2},
\end{equation}
with a temperature rise of 336 K. This is 17\% below the isothermal value. The estimate neglects the fall of $\kappa$ with temperature and replaces the flat stripe by a half-cylinder; both simplifications make the computed temperature rise too small, and not slightly: with $\kappa\propto1/T$ the same model gives a rise of about 515 K and an onset 26\% below the isothermal value, and with the flat stripe as well about 590 K and 30\%. Steady operation at this bias and current is therefore a severe thermal load, and the isothermal $J_K$ refers to pulses too short to heat the collector. The velocity and heating shifts were computed separately and should not simply be added.

Q: At 0.8 MV/cm I would worry about breakdown first.

A: For these numbers it is a small effect. With a rough ionization coefficient $\alpha=10^7\,\mathrm{cm^{-1}}\exp[-(15\ \mathrm{MV/cm})/F]$, the integral of $\alpha$ over the onset profile is $1.7\times10^{-7}$, far below unity. For tunnelling across a gap $E_g=3.4$ eV with mass $m=0.2$ electron masses, the WKB exponent at the largest field $F(W)$ is
\begin{equation}
\frac2\hbar\int_0^{E_g/qF}\!\sqrt{2m(E_g-qFx)}\,dx
=\frac{4\sqrt{2m}\,E_g^{3/2}}{3q\hbar F}=239,
\end{equation}
so the factor $e^{-239}$ makes it negligible.

At onset the electron gas is not degenerate either: for constant velocity, $n$ is 0.044 of the effective density of states at 300 K. Slower electrons near the base raise this ratio there. With drift alone $n$ formally diverges where $F=0$, though it exceeds the density of states only within about 0.02 nm of the junction; electron diffusion removes the divergence and leaves a ratio of about 0.09 at the base for both velocity laws above. Far above onset the density in the neutral layer is higher, and this estimate does not cover it. Diffusion smears the edge of that layer over a few Debye lengths, each about 2\% of $W$. An anisotropic mass enters $J_K$ only through $v_s$. Lateral spreading is outside the one-dimensional model: where it occurs, $J$ must be the local current density in the collector, not the emitter current divided by the emitter area. The values used here are collected in the numerical output below.

\section*{Table of computed values}
\begin{verbatim}
Collector width: 500 nm
Donor density: 2.00e+16 cm^-3
Base acceptor density in Poisson test: 5.00e+18 cm^-3
Relative permittivity: 9.0
Saturated velocity: 1.50e+07 cm/s
V_CB, V_bi, total V: 17.0, 3.0, 20.0 V
Temperature: 300 K
Full-depletion voltage at J=0: 5.03 V
Slope-reversal current J_0: 48.07 kA/cm^2
Voltage term of J_K: 191.25 kA/cm^2
Kirk current J_K: 239.32 kA/cm^2
Kirk current J_K: 2.393 mA/um^2
Ratio J_K/J_0: 4.979
Electron density at J_K: 9.958e+16 cm^-3
F(0), F(W) at J=0: 0.501, 0.299 MV/cm
F(0), F(W) at J=J_0: 0.400, 0.400 MV/cm
F(0), F(W) at J=J_K: 0.000, 0.800 MV/cm
Largest Poisson profile error / (V/W): 0.74 %
Hole edge at 0.8 J_K, Poisson: 8.5 nm
Push-out at 1.25 J_K, Poisson / formula: 66.5 / 63.6 nm
Push-out at 1.50 J_K, Poisson / formula: 110.5 / 107.8 nm
Low-field mobility: 500 cm^2/Vs
Saturation field v_s/mobility: 0.030 MV/cm
Onset, gradual velocity law: 196.4 kA/cm^2
Change from J_K, gradual law: -17.9 %
Peaked law field scale: 0.150 MV/cm
Peaked law shape constant: 1.6 (no unit)
Peak velocity: 2.50e+07 cm/s
Field at peak velocity: 0.143 MV/cm
Onset, peaked velocity law: 301.1 kA/cm^2
Change from J_K, peaked law: 25.8 %
Stripe width, heat-sink radius: 1, 100 um
Thermal conductivity: 2.0 W/(cm K)
Assumed fall of v_s: 0.050 %/K
Power density at J_K: 4.79 MW/cm^2
Steady heating at unreduced J_K: 404 K
Self-consistent hot onset: 199.1 kA/cm^2
Self-consistent heating: 336 K
Ionization prefactor: 1.0e+07 cm^-1
Ionization field constant: 15.0 MV/cm
Ionization integral at J_K: 1.7e-07 (no unit)
Band gap, mass ratio: 3.4 eV, 0.20
Tunnelling exponent at F(W): 239 (no unit)
Effective density of states: 2.24e+18 cm^-3
Electron density / density of states: 0.044
Debye length at J_K: 11.4 nm
Debye length / collector width: 2.3 %
\end{verbatim}
